# How Cation Mixing Can Raise the Nucleation Barrier in Amorphous Oxides: a program that tests the result

```python
"""Nucleation barrier of a crystal in a mixed-cation glass.

Result under test: W* = 16 pi gamma^3 v^2 / (3 dmu^2) at fixed gamma and v.
dmu   : free energy released per formula unit moved from glass to crystal
gamma : interface free energy; v : volume per formula unit
x     : fraction of cation A in the glass; omega : regular-solution energy
Mixing shifts dmu for a pure-A crystal by kT ln(x) + omega (1-x)^2.
Energies are in eV and lengths in nm unless a label says otherwise.
"""
import numpy as np
from scipy.constants import k, e
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

temperature = 600.0
kT = k * temperature / e
dmu_pure = 0.15
gamma_si = 0.20
gamma = gamma_si * 1e-18 / e
v = 0.030
x = 0.40
omega_attractive = -0.05
film_thickness = 1.0


def mixing_shift(fraction, omega):
    return kT * np.log(fraction) + omega * (1 - fraction)**2


def glass_free_energy(n_a, n_b, omega):
    """Mixing free energy from counted arrangements and mean-field energy."""
    total = n_a + n_b
    log_count = gammaln(total + 1) - gammaln(n_a + 1) - gammaln(n_b + 1)
    return -kT * log_count + omega * n_a * n_b / total


# Driving force: remove 50 A units from a glass with a million cations.
n_total, removed = 1_000_000, 50
n_a = int(round(x * n_total))
n_b = n_total - n_a
for omega in (0.0, omega_attractive):
    before = glass_free_energy(n_a, n_b, omega)
    after = glass_free_energy(n_a - removed, n_b, omega)
    counted_shift = (before - after) / removed
    # Tolerance covers the finite reservoir, of order kT * removed / total.
    assert abs(counted_shift - mixing_shift(x, omega)) < 1e-5

# Every composition outside the miscibility gap must have a nonpositive shift.
for chi in (2.2, 2.6, 3.0, 4.0):
    edge = brentq(lambda y: np.log(y / (1 - y)) + chi * (1 - 2 * y),
                  1e-9, 0.4999)
    stable = np.concatenate((np.linspace(1e-6, edge, 300),
                             np.linspace(1 - edge, 1 - 1e-6, 300)))
    assert np.all(mixing_shift(stable, chi * kT) < 1e-12)
omega_gap = 3.0 * kT
gap_edge = brentq(lambda y: np.log(y / (1 - y)) + 3.0 * (1 - 2 * y),
                  1e-9, 0.4999)
gap_shift = mixing_shift(x, omega_gap)
assert gap_edge < x < 1 - gap_edge and gap_shift > 0


def mixed_crystal_drive(dmu_b):
    """Best driving force over nucleus composition, found numerically."""
    def negative_drive(y):
        return -(y * (dmu_pure + kT * np.log(x / y))
                 + (1 - y) * (dmu_b + kT * np.log((1 - x) / (1 - y))))
    found = minimize_scalar(negative_drive, bounds=(1e-10, 1 - 1e-10),
                            method="bounded", options={"xatol": 1e-11})
    return -found.fun, found.x


mixed_crystals = []
for dmu_b in (dmu_pure, 0.05, -1.0):
    drive, composition = mixed_crystal_drive(dmu_b)
    formula = kT * np.log(x * np.exp(dmu_pure / kT)
                          + (1 - x) * np.exp(dmu_b / kT))
    assert abs(drive - formula) < 1e-7
    mixed_crystals.append((dmu_b, drive, composition))
assert abs(mixed_crystals[0][1] - dmu_pure) < 1e-7
assert abs(mixed_crystals[2][1] - dmu_pure - mixing_shift(x, 0)) < 1e-7

# Each shape gives the newly created interface area and nucleus volume.
shapes = {
    "sphere": lambda r: (4 * np.pi * r**2, 4 * np.pi * r**3 / 3),
    "cube": lambda r: (6 * r**2, r**3),
    "film disc": lambda r: (2 * np.pi * r * film_thickness,
                            np.pi * r**2 * film_thickness),
}


def numerical_barrier(shape, dmu, interface=gamma):
    def negative_work(r):
        area, volume = shapes[shape](r)
        return volume * dmu / v - area * interface
    found = minimize_scalar(negative_work, bounds=(0, 10), method="bounded",
                            options={"xatol": 1e-10})
    return -found.fun, found.x


def steady_flux(dmu):
    """Solve cluster populations; flux is in units of beta0 times N."""
    a = (36 * np.pi)**(1 / 3) * v**(2 / 3) * gamma
    n_star = (2 * a / (3 * dmu))**3
    last = int(6 * n_star)
    n = np.arange(1, last + 1, dtype=float)
    work = -n * dmu + a * n**(2 / 3)
    attach = n**(2 / 3)
    detach = np.zeros(last)
    detach[1:] = attach[:-1] * np.exp(np.diff(work) / kT)
    bands = np.zeros((3, last - 2))
    bands[0, 1:] = -detach[2:last - 1]
    bands[1] = attach[1:last - 1] + detach[1:last - 1]
    bands[2, :-1] = -attach[1:last - 2]
    source = np.zeros(last - 2)
    source[0] = attach[0] * np.exp(-work[0] / kT)
    population = solve_banded((1, 1), bands, source)
    flux = attach[last - 2] * population[-1]
    barrier = 16 * np.pi * gamma**3 * v**2 / (3 * dmu**2)
    zeldovich = np.sqrt(a * n_star**(-4 / 3) / (9 * np.pi * kT))
    estimate = n_star**(2 / 3) * zeldovich * np.exp(-barrier / kT)
    # Tolerance covers the cubic correction to the Gaussian barrier top.
    assert abs(estimate / flux - 1) < 0.02
    return flux, estimate, n_star, zeldovich


cases = [("pure A", dmu_pure),
         ("ideal mix", dmu_pure + mixing_shift(x, 0.0)),
         ("attractive mix", dmu_pure + mixing_shift(x, omega_attractive))]
results = []
for name, dmu in cases:
    barrier, radius = numerical_barrier("sphere", dmu)
    formula = 16 * np.pi * gamma**3 * v**2 / (3 * dmu**2)
    assert abs(barrier / formula - 1) < 1e-8
    assert abs(radius / (2 * gamma * v / dmu) - 1) < 1e-5
    area, volume = shapes["sphere"](radius)
    surface_cost, volume_gain = area * gamma, volume * dmu / v
    assert abs(surface_cost / barrier - 3) < 1e-4
    assert abs(volume_gain / barrier - 2) < 1e-4
    flux, estimate, n_star, zeldovich = steady_flux(dmu)
    assert abs(volume / v / n_star - 1) < 1e-4
    results.append((name, dmu, radius, n_star, surface_cost, volume_gain,
                    barrier, flux, estimate, zeldovich))

exponents = {}
for shape in shapes:
    low = numerical_barrier(shape, cases[1][1])[0]
    high = numerical_barrier(shape, cases[0][1])[0]
    exponents[shape] = np.log(low / high) / np.log(cases[1][1] / dmu_pure)
assert abs(exponents["sphere"] + 2) < 1e-6
assert abs(exponents["cube"] + 2) < 1e-6
assert abs(exponents["film disc"] + 1) < 1e-6
disc_barrier = numerical_barrier("film disc", dmu_pure)[0]
disc_formula = np.pi * film_thickness * gamma**2 * v / dmu_pure
assert abs(disc_barrier / disc_formula - 1) < 1e-8

gamma_factor = (cases[1][1] / dmu_pure)**(2 / 3)
compensated = numerical_barrier("sphere", cases[1][1],
                                gamma * gamma_factor)[0]
assert abs(compensated / results[0][6] - 1) < 1e-8

print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"pure driving force = {dmu_pure:.3f} eV per unit")
print(f"interface free energy = {gamma_si:.3f} J/m^2 = {gamma:.4f} eV/nm^2")
print(f"volume per unit = {v:.3f} nm^3; A fraction = {x:.2f}")
print(f"attractive omega = {omega_attractive:.3f} eV")
print(f"ideal shift kT ln x = {mixing_shift(x, 0):.5f} eV")
print(f"interaction shift = {omega_attractive * (1-x)**2:.5f} eV")
mean_mix = kT * (x * np.log(x) + (1 - x) * np.log(1 - x))
print(f"mean ideal mixing free energy = {mean_mix:.5f} eV per cation")
for row in results:
    name, dmu, radius, n_star, cost, gain, barrier, flux, est, zeld = row
    print(f"{name}: driving force = {dmu:.5f} eV per unit")
    print(f"  critical radius = {radius:.4f} nm; units = {n_star:.2f}")
    print(f"  surface cost = {cost:.4f} eV; volume gain = {gain:.4f} eV")
    print(f"  barrier = {barrier:.4f} eV = {barrier / kT:.2f} kT")
    print(f"  barrier / pure barrier = {barrier / results[0][6]:.4f}")
    print(f"  Zeldovich factor = {zeld:.5f}")
    print(f"  flux/(beta0 N): solved = {flux:.4e}, formula = {est:.4e}")
    print(f"  log10(flux / pure flux) = {np.log10(flux/results[0][7]):.3f}")
for dmu_b, drive, composition in mixed_crystals:
    print(f"mixed crystal, B driving force {dmu_b:.3f} eV:")
    print(f"  best drive = {drive:.5f} eV; A fraction = {composition:.4f}")
print(f"demixing example: omega = {omega_gap:.5f} eV")
print(f"  gap from x = {gap_edge:.4f} to {1-gap_edge:.4f}")
print(f"  driving-force shift at x = {x:.2f}: {gap_shift:+.5f} eV")
for shape, exponent in exponents.items():
    print(f"barrier exponent, {shape} = {exponent:.5f}")
print(f"film thickness = {film_thickness:.2f} nm")
print(f"film-disc barrier, pure A = {disc_barrier:.4f} eV")
print(f"compensating gamma factor, ideal mix = {gamma_factor:.4f}")
print(f"compensating gamma = {gamma_si * gamma_factor:.4f} J/m^2")
print(f"compensated barrier = {compensated:.4f} eV")
print("every check passed")
```

Running it gives:

```
temperature = 600 K; kT = 0.05170 eV
pure driving force = 0.150 eV per unit
interface free energy = 0.200 J/m^2 = 1.2483 eV/nm^2
volume per unit = 0.030 nm^3; A fraction = 0.40
attractive omega = -0.050 eV
ideal shift kT ln x = -0.04738 eV
interaction shift = -0.01800 eV
mean ideal mixing free energy = -0.03480 eV per cation
pure A: driving force = 0.15000 eV per unit
  critical radius = 0.4993 nm; units = 17.38
  surface cost = 3.9110 eV; volume gain = 2.6073 eV
  barrier = 1.3037 eV = 25.21 kT
  barrier / pure barrier = 1.0000
  Zeldovich factor = 0.09410
  flux/(beta0 N): solved = 7.0385e-12, formula = 7.0791e-12
  log10(flux / pure flux) = 0.000
ideal mix: driving force = 0.10262 eV per unit
  critical radius = 0.7298 nm; units = 54.28
  surface cost = 8.3555 eV; volume gain = 5.5703 eV
  barrier = 2.7852 eV = 53.87 kT
  barrier / pure barrier = 2.1364
  Zeldovich factor = 0.04404
  flux/(beta0 N): solved = 2.5398e-24, formula = 2.5465e-24
  log10(flux / pure flux) = -12.443
attractive mix: driving force = 0.08462 eV per unit
  critical radius = 0.8851 nm; units = 96.80
  surface cost = 12.2881 eV; volume gain = 8.1920 eV
  barrier = 4.0960 eV = 79.22 kT
  barrier / pure barrier = 3.1419
  Zeldovich factor = 0.02995
  flux/(beta0 N): solved = 2.4804e-35, formula = 2.4848e-35
  log10(flux / pure flux) = -23.453
mixed crystal, B driving force 0.150 eV:
  best drive = 0.15000 eV; A fraction = 0.4000
mixed crystal, B driving force 0.050 eV:
  best drive = 0.11277 eV; A fraction = 0.8218
mixed crystal, B driving force -1.000 eV:
  best drive = 0.10262 eV; A fraction = 1.0000
demixing example: omega = 0.15511 eV
  gap from x = 0.0707 to 0.9293
  driving-force shift at x = 0.40: +0.00846 eV
barrier exponent, sphere = -2.00000
barrier exponent, cube = -2.00000
barrier exponent, film disc = -1.00000
film thickness = 1.00 nm
film-disc barrier, pure A = 0.9791 eV
compensating gamma factor, ideal mix = 0.7764
compensating gamma = 0.1553 J/m^2
compensated barrier = 1.3037 eV
every check passed
```
